\section*{Single-level quantum dot heat engine}

\subsection*{Statement}

A quantum dot with one spinless level at energy $E$ exchanges electrons with a hot lead ($T_h,\mu_h$) and a cold lead ($T_c,\mu_c$), where $T_h>T_c$ and $E>\mu_c>\mu_h$. An electron in the level escapes into an empty lead $\nu$ at the energy-independent rate $G_\nu$. The number current $J$ and the heat current $Q_h$ drawn from the hot lead are positive from hot to cold, and $k$ is the Boltzmann constant. Let
\begin{equation}
\gamma=\frac{G_hG_c}{G_h+G_c},\qquad x_\nu=\frac{E-\mu_\nu}{kT_\nu},\qquad \eta_C=1-\frac{T_c}{T_h}.
\label{eq:defs}
\end{equation}
For a level width $\hbar(G_h+G_c)\ll kT_c$, heat and charge are tightly coupled, and the efficiency is
\begin{equation}
\eta=\frac{\mu_c-\mu_h}{E-\mu_h}=1-(1-\eta_C)\frac{x_c}{x_h}.
\label{eq:eta}
\end{equation}
It tends to $\eta_C$ as $x_c\to x_h$, where the current vanishes. When $E$ and the bias are both chosen for maximum power,
\begin{equation}
\eta=\frac{\eta_C}{2}+\frac{\eta_C^2}{8}+O(\eta_C^3),
\label{eq:emp}
\end{equation}
and to leading order in $\Delta T=T_h-T_c$, with $T$ the mean temperature,
\begin{equation}
P=C\,\gamma k\,\frac{\Delta T^2}{T},\qquad C=\frac{x_0^2-4}{16},\qquad x_0=2\coth\frac{x_0}{2}.
\label{eq:power}
\end{equation}
Both $x_h$ and $x_c$ tend to $x_0$ as $\Delta T\to0$. The numerical values are $x_0=$ 2.40 and $C=$ 0.110.

\paragraph{Model dot.} Consider a model dot in a gated semiconductor channel with the cold lead at 2 K. The hot lead is assumed to be at 2.2 K, and the rates are assumed to be $G_h=$ 0.2 ns$^{-1}$ and $G_c=$ 0.1 ns$^{-1}$. Then $\hbar(G_h+G_c)/kT_c$ is 0.00115 and $\eta_C$ is 0.0909. Solving the stationarity conditions \eqref{eq:A} and \eqref{eq:B} below numerically gives $E-\mu_h=$ 0.444 meV and $\mu_c-\mu_h=$ 0.0207 meV. The efficiency is 0.0465, against 0.0465 from the two terms of \eqref{eq:emp}. The power is 12.0 eV/s, against 12.0 eV/s from \eqref{eq:power}.

Both proofs use the Fermi function and its negative slope,
\begin{equation}
f(x)=\frac{1}{e^x+1},\qquad g(x)=-f'(x)=\frac{1}{4\cosh^2(x/2)}.
\label{eq:fg}
\end{equation}

\subsection*{First derivation: scattering theory and stationarity}

\paragraph{Currents.} The transmission through the level is the Breit--Wigner function
\begin{equation}
\mathcal T(\varepsilon)=\frac{\hbar^2G_hG_c}{(\varepsilon-E)^2+\hbar^2(G_h+G_c)^2/4},\qquad \int_{-\infty}^{\infty}\mathcal T\,d\varepsilon=2\pi\hbar\gamma.
\label{eq:bw}
\end{equation}
With $f_\nu(\varepsilon)=f\big((\varepsilon-\mu_\nu)/kT_\nu\big)$, the Landauer formulas are
\begin{equation}
J=\int\frac{d\varepsilon}{2\pi\hbar}\,\mathcal T\,(f_h-f_c),\qquad
Q_h=\int\frac{d\varepsilon}{2\pi\hbar}\,(\varepsilon-\mu_h)\,\mathcal T\,(f_h-f_c).
\label{eq:landauer}
\end{equation}
By \eqref{eq:bw}, $\mathcal T/(2\pi\hbar\gamma)$ has unit area. As its width goes to zero it selects $\varepsilon=E$, because the functions it multiplies are bounded and continuous. Hence
\begin{equation}
J=\gamma\,[f(x_h)-f(x_c)],\qquad Q_h=(E-\mu_h)J.
\label{eq:J1}
\end{equation}
The power is $P=(\mu_c-\mu_h)J$, and $P/Q_h$ is \eqref{eq:eta}. Since $f$ is strictly decreasing, $J$ vanishes when $x_h=x_c$, and there \eqref{eq:eta} tends to $\eta_C$.

\paragraph{Existence of the maximum.} In the variables $x_h,x_c$,
\begin{equation}
P=\gamma k\,(T_hx_h-T_cx_c)\,[f(x_h)-f(x_c)].
\label{eq:P1}
\end{equation}
Put $\delta=x_c-x_h$ and $u=\delta/x_h$. Then \eqref{eq:eta} becomes
\begin{equation}
\eta=\eta_C-(1-\eta_C)u,
\label{eq:etau}
\end{equation}
and $P>0$ requires $0<u<\eta_C/(1-\eta_C)$. Because $g$ decreases for positive argument, $f(x_h)-f(x_c)\le g(x_h)\delta$, so
\begin{equation}
P\le\gamma kT_h\,\frac{\eta_C^2}{1-\eta_C}\,x_h^2g(x_h).
\label{eq:bound}
\end{equation}
This bound vanishes for $x_h\to0$ and $x_h\to\infty$, and $P$ vanishes at both ends of the range of $u$. The maximum therefore lies inside the region. At $x_h=1$, $u=\eta_C/2$ the ratio $P/(\gamma kT_h\eta_C^2)$ tends to $g(1)/4>0$ as $\eta_C\to0$. By \eqref{eq:bound}, the optimal $x_h$ then stays between fixed positive bounds, so $\delta=O(\eta_C)$.

\paragraph{Solution.} Setting the derivative of \eqref{eq:P1} with respect to $x_h$ to zero gives \eqref{eq:B}. Combining it with the derivative with respect to $x_c$ gives \eqref{eq:A}:
\begin{align}
g(x_c)&=(1-\eta_C)\,g(x_h),\label{eq:A}\\
f(x_h)-f(x_c)&=[x_h-(1-\eta_C)x_c]\,g(x_h)=\eta\,x_h\,g(x_h).\label{eq:B}
\end{align}
Let $t=\tanh(x_h/2)$. Since $g'/g=-\tanh(x/2)$, the logarithm of \eqref{eq:A} gives
\begin{equation}
t\delta=\eta_C+O(\eta_C^2).
\label{eq:td}
\end{equation}
Expanding the left side of \eqref{eq:B} in $\delta$ and inserting \eqref{eq:td} gives
\begin{equation}
\eta=u\left(1-\frac{t\delta}{2}\right)+O(\eta_C^3)=u\left(1-\frac{\eta_C}{2}\right)+O(\eta_C^3).
\label{eq:eta2}
\end{equation}
Equating this to \eqref{eq:etau} yields $u(2-\tfrac32\eta_C)=\eta_C+O(\eta_C^3)$, that is, $u=\eta_C/2+3\eta_C^2/8+O(\eta_C^3)$. Substitution in \eqref{eq:eta2} gives \eqref{eq:emp}.

At leading order $\delta=x_h\eta_C/2$, so \eqref{eq:td} becomes $x_h\tanh(x_h/2)=2$, which is the equation for $x_0$. Since $P=\gamma kT_hx_h\eta\,[f(x_h)-f(x_c)]$, condition \eqref{eq:B} gives
\begin{equation}
P=\gamma kT_h\,\eta^2x_h^2g(x_h)\;\to\;\gamma k\,\frac{\Delta T^2}{T_h}\,\frac{x_0^2g(x_0)}{4}.
\label{eq:P1max}
\end{equation}
From $\tanh(x_0/2)=2/x_0$ follows $4g(x_0)=1-4/x_0^2$, so the last factor is $C$. At leading order $T_h$ may be replaced by $T$, which proves \eqref{eq:power}.

\subsection*{Second derivation: master equation and exchange symmetry}

\paragraph{Currents.} Let $p$ be the probability that the level is occupied. Lead $\nu$ fills the empty level at rate $G_\nu f(x_\nu)$ and empties the full level at rate $G_\nu[1-f(x_\nu)]$, so
\begin{equation}
\dot p=\sum_{\nu=h,c}G_\nu\,[f(x_\nu)-p].
\label{eq:master}
\end{equation}
In the steady state $p=[G_hf(x_h)+G_cf(x_c)]/(G_h+G_c)$, and the current from the hot lead is
\begin{equation}
J=G_h[f(x_h)-p]=\gamma\,[f(x_h)-f(x_c)].
\label{eq:J2}
\end{equation}
Each transferred electron takes heat $E-\mu_h$ from the hot lead and delivers $E-\mu_c$ to the cold one. The difference is the work $\mu_c-\mu_h$, which gives the first form of \eqref{eq:eta}. The entropy production rate is
\begin{equation}
\sigma=\frac{Q_c}{T_c}-\frac{Q_h}{T_h}=kJ(x_c-x_h).
\label{eq:sigma}
\end{equation}
With $P=Q_h-Q_c$ this gives
\begin{equation}
\eta=\eta_C-\frac{T_c\sigma}{Q_h}=\eta_C-\frac{T_c}{T_h}\,\frac{x_c-x_h}{x_h},
\label{eq:etasigma}
\end{equation}
which tends to $\eta_C$ as $x_c\to x_h$ and $J\to0$.

\paragraph{Symmetric variables.} Let $T=(T_h+T_c)/2$, $\tau=\Delta T/T$, $y=(x_h+x_c)/2$ and $x_c-x_h=\tau s$. Then $T_hx_h-T_cx_c=T\tau(y-s)$, and the difference of the Fermi functions can be written in closed form:
\begin{equation}
P=\gamma kT\tau^2\,\Phi_\tau(y,s),\qquad
\Phi_\tau=\frac{(y-s)\sinh(\tau s/2)}{\tau\,[\cosh y+\cosh(\tau s/2)]}.
\label{eq:Phi}
\end{equation}
The function $\Phi_\tau$ is even in $\tau$: exchanging the leads leaves the power unchanged. Its limit for $\tau\to0$ is
\begin{equation}
\Phi_0=(y-s)\,s\,g(y)=g(y)\left[\frac{y^2}{4}-\left(s-\frac y2\right)^2\right].
\label{eq:Phi0}
\end{equation}
For $y>0$ its maximum has $s=y/2$ and maximises $y^2g(y)$. The logarithmic derivative of that product, $2/y-\tanh(y/2)$, decreases strictly and has one zero, at $y=x_0$. The maximum is therefore unique and nondegenerate.

Positive power requires $0<s<y$. For $0<\tau\le1$, $\Phi_\tau\le y\sinh(y/2)/\cosh y$, which vanishes for $y\to0$ and $y\to\infty$. The maximum of $\Phi_\tau$ thus converges to that of $\Phi_0$. By the implicit function theorem its position is a smooth function of $\tau$, and by symmetry an even one. Hence
\begin{equation}
\frac sy=\frac12+O(\tau^2),\qquad P=\gamma k\,\frac{\Delta T^2}{T}\left[\frac{x_0^2g(x_0)}{4}+O(\tau^2)\right].
\label{eq:even}
\end{equation}
The identity $\cosh^{-2}(x_0/2)=1-4/x_0^2$ turns the leading coefficient into $C$.

\paragraph{Efficiency.} With $T_h=T(1+\tau/2)$ and $x_h=y-\tau s/2$,
\begin{equation}
\eta=\frac{T_hx_h-T_cx_c}{T_hx_h}=\frac{\tau}{1+\tau/2}\;\frac{1-s/y}{1-\tau s/(2y)}.
\label{eq:etatau}
\end{equation}
The first factor is $\Delta T/T_h=\eta_C$. Inserting \eqref{eq:even} and $\tau=\eta_C+O(\eta_C^2)$,
\begin{equation}
\eta=\frac{\eta_C}{2}\left(1+\frac{\tau}{4}\right)+O(\eta_C^3)=\frac{\eta_C}{2}+\frac{\eta_C^2}{8}+O(\eta_C^3).
\label{eq:final}
\end{equation}

\subsection*{What each route assumes}

\begin{itemize}
\item \textbf{Both routes:} one spinless level, leads in local equilibrium, energy-independent rates, and no heat flow between the leads other than that carried by electrons through the level. The level energy and the bias are free, while $T_h$, $T_c$ and $\gamma$ are fixed.
\item \textbf{First route:} phase-coherent, elastic transmission of Breit--Wigner form. The width goes to zero before $x_c\to x_h$. The expansion uses the two stationarity conditions.
\item \textbf{Second route:} sequential, memoryless tunnelling with rates fixed by the lead occupations at $E$, which presupposes $\hbar(G_h+G_c)\ll kT_c$. Phase coherence is not used. The expansion uses the invariance of the power under exchange of the leads, which holds for $G_h\ne G_c$ as well because $\gamma$ is symmetric in the two rates.
\end{itemize}